# Linear spin splitting of the wurtzite Γ7 conduction band: a program that tests the result

```python
"""Result under test: for a wurtzite Gamma7 doublet (point group C6v, c axis = z)
the terms linear in k are H = alpha*(kx*sigma_y - ky*sigma_x), so the splitting
is 2*|alpha|*k*sin(theta), theta = angle between k and c. For k along c the
doublet stays degenerate to all orders.
Symbols: R = action of a symmetry on vectors, U = its action on the doublet,
alpha = linear coefficient, gamma and b = cubic coefficients in
alpha + gamma*(b*kz^2 - kperp^2). A four-atom sp3 tight-binding crystal with
round parameters (no particular material) gives the independent check.
Lengths are in nm; crystal energies are in eV, example energies in meV."""
import numpy as np
from scipy import constants as const
from scipy.optimize import minimize_scalar

I2 = np.eye(2, dtype=complex)
SX = np.array([[0, 1], [1, 0]], dtype=complex)
SY = np.array([[0, -1j], [1j, 0]])
SZ = np.diag([1.0 + 0j, -1.0])
PAULI = [I2, SX, SY, SZ]

# ---------- invariants by averaging over the double group ----------
cos60, sin60 = 0.5, np.sqrt(3) / 2
ROT6 = np.array([[cos60, -sin60, 0], [sin60, cos60, 0], [0, 0, 1.0]])
MIRROR = np.diag([-1.0, 1.0, 1.0])


def spin_rotation(angle):
    return np.diag(np.exp([-0.5j * angle, 0.5j * angle]))


U6, UM = spin_rotation(np.pi / 3), -1j * SX


def generate(generators):
    group = [(np.eye(3), I2)]
    for r, u in group:                       # the list grows until closed
        for gr, gu in generators:
            new = (gr @ r, gu @ u)
            if not any(np.allclose(new[0], a) and np.allclose(new[1], b)
                       for a, b in group):
                group.append(new)
    return group


def pauli_action(transform):
    return np.array([[0.5 * np.trace(s @ transform(t)).real for t in PAULI]
                     for s in PAULI])


def linear_projector(group, time_reversal):
    proj = sum(np.kron(r, pauli_action(lambda t, u=u: u @ t @ u.conj().T))
               for r, u in group) / len(group)
    if time_reversal:
        act = np.kron(-np.eye(3), pauli_action(lambda t: SY @ t.conj() @ SY))
        proj = 0.5 * (np.eye(12) + act) @ proj
    return proj


c6v = generate([(ROT6, U6), (MIRROR, UM)])
c6 = generate([(ROT6, U6)])
gamma9 = generate([(ROT6, spin_rotation(np.pi)), (MIRROR, UM)])
assert len(c6v) == 24 and len(gamma9) == 24
norm = sum(abs(np.trace(u))**2 for _, u in c6v) / 24
assert abs(norm - 1) < 1e-12                 # irreducible doublet
counts = {}
for name, group, tr in [("C6 only", c6, False), ("C6 + time reversal", c6, True),
                        ("C6v only", c6v, False),
                        ("C6v + time reversal", c6v, True),
                        ("Gamma9, C6v + time rev.", gamma9, True)]:
    counts[name] = int(round(np.trace(linear_projector(group, tr))))
assert list(counts.values()) == [4, 3, 2, 1, 0]
target = np.zeros((3, 4))
target[0, 2], target[1, 1] = 1 / np.sqrt(2), -1 / np.sqrt(2)
assert np.allclose(linear_projector(c6v, True),
                   np.outer(target.ravel(), target.ravel()), atol=1e-12)
cubic_count = 0.0
for r, u in c6v:
    t1, t2, t3 = np.trace(r), np.trace(r @ r), np.trace(r @ r @ r)
    axial = np.linalg.det(r) * t1
    cubic_count += (t1**3 + 3 * t1 * t2 + 2 * t3) / 6 * axial / 24
assert abs(cubic_count - 2) < 1e-10

# ---------- microscopic wurtzite crystal ----------
A_LAT = 0.32
C_LAT = A_LAT * np.sqrt(8 / 3)
AXIAL_SCALE, PZ_SHIFT = 0.85, -0.10
SO_CATION, SO_ANION = 0.30, 0.02
V_SS, V_SP, V_PPS, V_PPP = -1.5, 2.5, 3.0, -0.7
ONSITE = [(4.0, 10.0), (4.0, 10.0), (-12.0, 0.0), (-12.0, 0.0)]
h = A_LAT / (2 * np.sqrt(3))
BASAL = [(A_LAT / 2, -h), (-A_LAT / 2, -h), (0.0, 2 * h)]
BONDS = []                                   # cation, anion, vector, kind
for cation, sign in ((0, 1), (1, -1)):
    BONDS.append((cation, 2 + cation, np.array([0, 0, 3 * C_LAT / 8]), "axial"))
    for x, y in BASAL:
        kind = "in mirror" if x == 0 else "basal"
        BONDS.append((cation, 3 - cation,
                      np.array([sign * x, sign * y, -C_LAT / 8]), kind))

L_DOT_SIGMA = np.zeros((8, 8), dtype=complex)
for axis in range(3):
    ang = np.zeros((4, 4), dtype=complex)
    i, j = (axis + 1) % 3, (axis + 2) % 3
    ang[1 + i, 1 + j], ang[1 + j, 1 + i] = -1j, 1j
    L_DOT_SIGMA += np.kron(ang, PAULI[axis + 1])


def hopping(vec):
    l = vec / np.linalg.norm(vec)
    t = np.zeros((4, 4))
    t[0, 0] = V_SS
    t[0, 1:], t[1:, 0] = V_SP * l, -V_SP * l
    t[1:, 1:] = (V_PPS - V_PPP) * np.outer(l, l) + V_PPP * np.eye(3)
    return t


def hamiltonian(k, so=1.0, mirror_bond=(1.0, 1.0)):
    orb = np.zeros((16, 16), dtype=complex)
    for n, (es, ep) in enumerate(ONSITE):
        orb[4*n:4*n+4, 4*n:4*n+4] = np.diag([es, ep, ep, ep + PZ_SHIFT])
    for c, a, vec, kind in BONDS:
        scale = {"axial": AXIAL_SCALE, "basal": 1.0,
                 "in mirror": mirror_bond[c]}[kind]
        block = scale * hopping(vec) * np.exp(1j * np.dot(k, vec))
        orb[4*c:4*c+4, 4*a:4*a+4] += block
        orb[4*a:4*a+4, 4*c:4*c+4] += block.conj().T
    full = np.kron(orb, I2)
    for n in range(4):
        strength = (SO_CATION if n < 2 else SO_ANION) * so / 3
        full[8*n:8*n+8, 8*n:8*n+8] += strength * L_DOT_SIGMA
    return full


def crystal_operator(permutation, r, u):
    orbital = np.eye(4)
    orbital[1:, 1:] = r
    return np.kron(permutation, np.kron(orbital, u))


swap = np.kron(np.eye(2), np.array([[0, 1], [1, 0]]))
D6 = crystal_operator(swap, ROT6, U6)
DM = crystal_operator(np.eye(4), MIRROR, UM)
THETA = np.kron(np.eye(16), 1j * SY)
k_test = np.array([0.7, -1.1, 1.9])
for d, r in ((D6, ROT6), (DM, MIRROR)):
    assert np.allclose(d @ hamiltonian(k_test) @ d.conj().T,
                       hamiltonian(r @ k_test), atol=1e-11)
assert np.allclose(THETA @ hamiltonian(k_test).conj() @ THETA.conj().T,
                   hamiltonian(-k_test), atol=1e-11)


def linear_coefficients(so=1.0):
    """Coefficients c[i, mu] of k_i*sigma_mu in the conduction doublet (eV nm)."""
    energy, vec = np.linalg.eigh(hamiltonian(np.zeros(3), so))
    pair = vec[:, 16:18]
    rot = pair.conj().T @ D6 @ pair
    character = np.trace(rot)
    val, mix = np.linalg.eig(rot)
    pair = pair @ mix[:, np.argsort(val.imag)]
    element = pair[:, 0].conj() @ DM @ pair[:, 1]
    pair[:, 1] *= -1j / element
    assert np.allclose(pair.conj().T @ DM @ pair, UM, atol=1e-9)
    coef, step = np.zeros((3, 4)), 1e-4
    for axis in range(3):
        dk = step * np.eye(3)[axis]
        slope = (hamiltonian(dk, so) - hamiltonian(-dk, so)) / (2 * step)
        small = pair.conj().T @ slope @ pair
        coef[axis] = [0.5 * np.trace(s @ small).real for s in PAULI]
    return coef, character, energy


coef, character, energy0 = linear_coefficients()
assert abs(character - np.sqrt(3)) < 1e-9    # Gamma7, not Gamma8 or Gamma9
alpha_tb = coef[0, 2]
allowed = np.zeros((3, 4))
allowed[0, 2], allowed[1, 1] = alpha_tb, -alpha_tb
forbidden = np.max(np.abs(coef - allowed))
assert abs(alpha_tb) > 1e-5 and forbidden < 1e-8
so_ratio = linear_coefficients(0.02)[0][0, 2] / linear_coefficients(0.01)[0][0, 2]
assert abs(so_ratio - 2) < 0.05


def direction(theta, phi):
    return np.array([np.sin(theta) * np.cos(phi), np.sin(theta) * np.sin(phi),
                     np.cos(theta)])


def splitting(k, **options):
    e = np.linalg.eigvalsh(hamiltonian(k, **options))
    return e[17] - e[16]


k_small, worst_law = 0.005, 0.0
for deg in (15, 40, 65, 90):
    for phi in (0.0, 0.3, 1.2):
        th = np.radians(deg)
        law = 2 * abs(alpha_tb) * k_small * np.sin(th)
        worst_law = max(worst_law,
                        abs(splitting(k_small * direction(th, phi)) / law - 1))
assert worst_law < 0.01

phi = 0.4
state = np.linalg.eigh(hamiltonian(k_small * direction(np.pi/2, phi)))[1][:, 17]
spin = np.array([(state.conj() @ np.kron(np.eye(16), s) @ state).real
                 for s in PAULI[1:]])
radial = spin @ direction(np.pi / 2, phi)
tangential = spin @ np.array([-np.sin(phi), np.cos(phi), 0])
assert abs(radial) < 1e-4 and abs(spin[2]) < 1e-4
assert tangential * np.sign(alpha_tb) > 0.9

# cubic form: the excess over the linear law must be linear in cos(theta)^2
k_mid = 0.03


def excess(deg):
    th = np.radians(deg)
    return (splitting(k_mid * direction(th, 0.2)) / (2 * k_mid * np.sin(th))
            - abs(alpha_tb))


cos2_20 = np.cos(np.radians(20))**2
perp_part = excess(90)
axis_part = perp_part + (excess(20) - perp_part) / cos2_20
predicted = 0.5 * (perp_part + axis_part)
assert abs(excess(45) - predicted) < 0.05 * max(abs(perp_part), abs(axis_part))


def axis_pair_gap(mirror_bond):
    gap = 0.0
    for kz in np.linspace(0, np.pi / C_LAT, 25):
        e = np.linalg.eigvalsh(hamiltonian([0, 0, kz], mirror_bond=mirror_bond))
        gap = max(gap, np.max(e[1::2] - e[0::2]))
    return gap


gap_c6v, gap_c2v = axis_pair_gap((1.0, 1.0)), axis_pair_gap((0.9, 0.9))
assert gap_c6v < 1e-10 and gap_c2v < 1e-10
k_cmp = 0.5
split_perp = splitting([k_cmp, 0, 0])
split_one_mirror = splitting([0, 0, k_cmp], mirror_bond=(0.9, 1.0))
assert split_perp > 1e-7 and split_one_mirror > 1e-7

# ---------- worked example: n-type GaN, rough typical values ----------
density_cm3, mass_ratio, temperature, mobility = 1e18, 0.20, 300.0, 300.0
alpha, gamma, b = 0.5, 0.3, 4.0              # meV nm, meV nm^3, dimensionless
mass_anisotropy = 1.10                       # in-plane mass over axial mass
mass = mass_ratio * const.m_e
meV = 1e-3 * const.e
kinetic = const.hbar**2 / (2 * mass) / meV * 1e18          # meV nm^2
k_f = (3 * np.pi**2 * density_cm3 * 1e-21)**(1 / 3)        # 1/nm
fermi = kinetic * k_f**2
angles = (0, 30, 60, 90)
example = []
for deg in angles:
    k = k_f * direction(np.radians(deg), 0.7)
    e = np.linalg.eigvalsh(alpha * (k[0] * SY - k[1] * SX))
    example.append(e[1] - e[0])
    assert abs(example[-1] - 2 * alpha * k_f * np.sin(np.radians(deg))) < 1e-12
k_min = alpha / (2 * kinetic)
e_min = alpha**2 / (4 * kinetic)
search = minimize_scalar(
    lambda k: np.linalg.eigvalsh(kinetic * k**2 * I2 + alpha * k * SY)[0] * 1e3,
    bounds=(0, 10 * k_min), method="bounded", options={"xatol": 1e-9})
assert abs(search.x / k_min - 1) < 1e-3
assert abs(-search.fun / (1e3 * e_min) - 1) < 1e-5
thermal = const.k * temperature / meV
k_thermal = np.sqrt(1.5 * thermal / kinetic)
tau = mobility * 1e-4 * mass / const.e
broadening = const.hbar / tau / meV

print("Number of allowed k-linear terms:")
for name, number in counts.items():
    print(f"  {name}: {number}")
print(f"Cubic terms allowed by C6v + time reversal: {cubic_count:.0f}")
print("Model crystal (round parameters)")
print(f"  lattice constants a, c: {A_LAT:.3f}, {C_LAT:.4f} nm")
print(f"  gap at k = 0: {energy0[16] - energy0[15]:.3f} eV")
print(f"  C6 character of conduction pair: {character.real:.6f}")
print(f"  alpha: {1e3 * alpha_tb:.5f} meV nm")
print(f"  largest deviation from allowed form: {1e3 * forbidden:.1e} meV nm")
print(f"  alpha ratio when weak spin-orbit is doubled: {so_ratio:.4f}")
print(f"  k used for angular law: {k_small:.3f} 1/nm")
print(f"  worst relative error of angular law: {worst_law:.1e}")
print(f"  upper-state spin, radial: {radial:.1e}")
print(f"  upper-state spin, tangential: {tangential:.4f}")
print(f"  cubic kperp^2 coefficient times sign(alpha): "
      f"{1e3 * perp_part / k_mid**2:.4f} meV nm^3")
print(f"  cubic kz^2 coefficient times sign(alpha): "
      f"{1e3 * axis_part / k_mid**2:.4f} meV nm^3")
print(f"  largest pair gap on c axis, C6v: {gap_c6v:.1e} eV")
print(f"  largest pair gap on c axis, C2v: {gap_c2v:.1e} eV")
print(f"  k for the next two splittings: {k_cmp:.2f} 1/nm")
print(f"  splitting, k perpendicular to c: {1e3 * split_perp:.5f} meV")
print(f"  splitting, k along c, one mirror left: {1e3*split_one_mirror:.5f} meV")
print("Example: n-type GaN, rough inputs")
print(f"  electron density: {density_cm3:.1e} cm^-3")
print(f"  mass: {mass_ratio:.2f} m_e; mobility: {mobility:.0f} cm2/Vs")
print(f"  alpha: {alpha:.2f} meV nm = {10 * alpha:.1f} meV angstrom")
print(f"  gamma: {gamma:.2f} meV nm^3; b: {b:.1f}")
print(f"  hbar^2/(2m): {kinetic:.2f} meV nm^2")
print(f"  Fermi wavevector: {k_f:.4f} 1/nm")
print(f"  Fermi energy at 0 K: {fermi:.2f} meV")
for deg, value in zip(angles, example):
    print(f"  splitting at {deg} degrees from c: {value:.4f} meV")
print(f"  in-plane minimum at k: {k_min:.6f} 1/nm")
print(f"  depth of that minimum: {1e3 * e_min:.4f} micro-eV")
print("Neglected effects")
print(f"  cubic/linear, k perpendicular to c: {100*gamma*k_f**2/alpha:.2f} %")
print(f"  cubic/linear, k near c: {100 * gamma * b * k_f**2 / alpha:.2f} %")
print(f"  thermal energy at {temperature:.0f} K: {thermal:.2f} meV")
print(f"  k at energy 1.5 kT: {k_thermal:.4f} 1/nm")
print(f"  in-plane linear splitting there: {2 * alpha * k_thermal:.4f} meV")
print(f"  cubic/linear there, near c: {100*gamma*b*k_thermal**2/alpha:.1f} %")
print(f"  scattering time: {1e15 * tau:.2f} fs")
print(f"  collision broadening hbar/tau: {broadening:.2f} meV")
print(f"  largest linear splitting / broadening: {example[-1] / broadening:.4f}")
print(f"  in-plane k change for mass ratio {mass_anisotropy:.2f}: "
      f"{100 * (mass_anisotropy**(1 / 6) - 1):.2f} %")
print("every check passed")
```

Printed output:

```
Number of allowed k-linear terms:
  C6 only: 4
  C6 + time reversal: 3
  C6v only: 2
  C6v + time reversal: 1
  Gamma9, C6v + time rev.: 0
Cubic terms allowed by C6v + time reversal: 2
Model crystal (round parameters)
  lattice constants a, c: 0.320, 0.5226 nm
  gap at k = 0: 6.267 eV
  C6 character of conduction pair: 1.732051
  alpha: 0.09294 meV nm
  largest deviation from allowed form: 1.5e-13 meV nm
  alpha ratio when weak spin-orbit is doubled: 2.0000
  k used for angular law: 0.005 1/nm
  worst relative error of angular law: 2.5e-06
  upper-state spin, radial: 9.4e-10
  upper-state spin, tangential: 1.0000
  cubic kperp^2 coefficient times sign(alpha): -0.0071 meV nm^3
  cubic kz^2 coefficient times sign(alpha): 0.0106 meV nm^3
  largest pair gap on c axis, C6v: 3.7e-14 eV
  largest pair gap on c axis, C2v: 2.5e-14 eV
  k for the next two splittings: 0.50 1/nm
  splitting, k perpendicular to c: 0.09116 meV
  splitting, k along c, one mirror left: 0.02771 meV
Example: n-type GaN, rough inputs
  electron density: 1.0e+18 cm^-3
  mass: 0.20 m_e; mobility: 300 cm2/Vs
  alpha: 0.50 meV nm = 5.0 meV angstrom
  gamma: 0.30 meV nm^3; b: 4.0
  hbar^2/(2m): 190.50 meV nm^2
  Fermi wavevector: 0.3094 1/nm
  Fermi energy at 0 K: 18.23 meV
  splitting at 0 degrees from c: 0.0000 meV
  splitting at 30 degrees from c: 0.1547 meV
  splitting at 60 degrees from c: 0.2679 meV
  splitting at 90 degrees from c: 0.3094 meV
  in-plane minimum at k: 0.001312 1/nm
  depth of that minimum: 0.3281 micro-eV
Neglected effects
  cubic/linear, k perpendicular to c: 5.74 %
  cubic/linear, k near c: 22.97 %
  thermal energy at 300 K: 25.85 meV
  k at energy 1.5 kT: 0.4512 1/nm
  in-plane linear splitting there: 0.4512 meV
  cubic/linear there, near c: 48.9 %
  scattering time: 34.11 fs
  collision broadening hbar/tau: 19.29 meV
  largest linear splitting / broadening: 0.0160
  in-plane k change for mass ratio 1.10: 1.60 %
every check passed
```
